# Low-Temperature Heat Capacity of a Classical Morse Oscillator: test program

```python
"""
Result under test: a classical particle bound in the Morse well
    V(x) = D (1 - exp(-a x))^2
has heat capacity C/k = 1 + t + (15/4) t^2 + ..., with t = kT/D.
The first-order term is 15/8 (cubic part of V) - 7/8 (quartic part).
Symbols: q = a x, v = V/D, eps = E/D, w0 = a sqrt(2D/M) small-swing frequency.
"Bound" means E < D, or a fixed wall well outside the well.
Example: lead adatom on tungsten, normal motion, rough round parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as const


def morse(q):
    return (1.0 - np.exp(-q))**2


def average_set(v, t, lo, hi, weight=None, n=200001):
    """Integral, mean q and C/k (kinetic half included) by quadrature in q."""
    q = np.linspace(lo, hi, n)
    energy = v(q)
    f = np.exp(-energy / t)
    if weight is not None:
        f = f * weight(q)
    f[0] *= 0.5
    f[-1] *= 0.5
    total = f.sum()
    mean = (f * energy).sum() / total
    variance = (f * (energy - mean)**2).sum() / total
    return total * (q[1] - q[0]), (f * q).sum() / total, 0.5 + variance / t**2


def heat_position(t, hi=5.0, weight=None):
    return average_set(morse, t, -1.5, hi, weight)[2]


def heat_orbits(t):
    """C/k from density of states (1-eps)^(-1/2), using eps = 1 - s^2."""
    node, wt = np.polynomial.legendre.leggauss(300)
    s = 0.5 * (node + 1.0)
    eps = 1.0 - s**2
    f = wt * np.exp(-eps / t)
    mean = (f * eps).sum() / f.sum()
    return (f * (eps - mean)**2).sum() / f.sum() / t**2


def limit_at_zero(function, t):
    """Remove the linear term in t from function(t) as t goes to zero."""
    return 2.0 * function(t / 2) - function(t)


# Perturbation theory: Taylor coefficients and Gaussian moments
Q, T = sp.symbols("Q T", positive=True)
taylor = sp.series((1 - sp.exp(-Q))**2, Q, 0, 5).removeO()
c3, c4 = taylor.coeff(Q, 3), taylor.coeff(Q, 4)
y = sp.symbols("y", real=True)


def gaussian_moment(n):
    top = sp.integrate(y**n * sp.exp(-y**2), (y, -sp.oo, sp.oo))
    return sp.simplify(top / sp.sqrt(sp.pi)) * T**sp.Rational(n, 2)


log_cubic = sp.simplify(c3**2 * gaussian_moment(6) / (2 * T**2))
log_quartic = sp.simplify(-c4 * gaussian_moment(4) / T)


def heat_from_log(log_z):
    return sp.simplify(sp.diff(T**2 * sp.diff(log_z, T), T))


cubic = float(heat_from_log(log_cubic) / T)
quartic = float(heat_from_log(log_quartic) / T)

# Direct quadrature of each truncated potential and of the full Morse well
small = 5e-4
cubic_num = limit_at_zero(lambda t: (average_set(
    lambda q: q**2 - q**3, t, -1.0, 2 / 3)[2] - 1) / t, small)
quartic_num = limit_at_zero(lambda t: (average_set(
    lambda q: q**2 + 7 * q**4 / 12, t, -1.5, 1.5)[2] - 1) / t, small)
full_num = limit_at_zero(lambda t: (heat_position(t) - 1) / t, small)
second_num = limit_at_zero(
    lambda t: (heat_position(t) - 1 - t) / t**2, 2e-3)
shift_num = limit_at_zero(
    lambda t: average_set(morse, t, -1.5, 5.0)[1] / t, small)
assert abs(cubic_num - cubic) < 1e-3
assert abs(quartic_num - quartic) < 1e-3
assert abs(full_num - (cubic + quartic)) < 1e-3
assert abs(full_num - 1.0) < 1e-3
assert abs(second_num - 15 / 4) < 5e-3
assert abs(shift_num - 3 / 4) < 1e-3

# Orbit period in units of 1/w0 from its definition
for eps in (0.1, 0.5, 0.8):
    left, right = -np.log(1 + eps**0.5), -np.log(1 - eps**0.5)
    theta = (np.arange(2000) + 0.5) * np.pi / 2000 - np.pi / 2
    half = 0.5 * (right - left)
    q = 0.5 * (right + left) + half * np.sin(theta)
    period = 2 * np.pi / 2000 * np.sum(
        half * np.cos(theta) / np.sqrt(eps - morse(q)))
    assert abs(period * np.sqrt(1 - eps) / (2 * np.pi) - 1) < 1e-6

# Example: inputs
D_eV, a_nm, temp = 2.0, 12.0, 600.0
mass_Pb, mass_W, site_meV, box_mm = 207.2, 183.84, 20.0, 1.0
k_eV = const.k / const.e
kT = k_eV * temp
t = kT / D_eV
M = mass_Pb * const.atomic_mass
w0 = a_nm * 1e9 * np.sqrt(2 * D_eV * const.e / M)
quantum = const.hbar * w0 / const.e
u = quantum / kT
Z, mean_q, C_pos = average_set(morse, t, -1.5, 5.0)
C_orb = heat_orbits(t)
assert abs(C_pos - C_orb) < 1e-8
assert abs(heat_position(t, 8.0) - C_pos) < 1e-8

# Quantum heat capacity from diagonalization on a uniform sinc grid
grid = np.linspace(-0.85, 2.6, 600)
dq = grid[1] - grid[0]
h = quantum / (2 * D_eV)
diff = np.subtract.outer(np.arange(600), np.arange(600))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3,
                   2.0 * (1 - 2 * (np.abs(diff) % 2)) / safe**2)
level = np.linalg.eigvalsh(h**2 / dq**2 * kinetic + np.diag(morse(grid)))
boltz = np.exp(-(level - level[0]) / t)
mean_level = (boltz * level).sum() / boltz.sum()
C_quantum = (boltz * (level - mean_level)**2).sum() / boltz.sum() / t**2
wigner = -u**2 / 12
assert abs(C_quantum - C_orb - wigner) < 5e-5

# Moving harmonic substrate site: classical bond term must be unchanged
X, Y = np.meshgrid(np.linspace(-2, 4, 601), np.linspace(-1, 1, 201))
energy = morse(X - Y) + 2 * Y**2
f = np.exp(-energy / t)
mean = (f * energy).sum() / f.sum()
C_joint = 1.0 + (f * (energy - mean)**2).sum() / f.sum() / t**2
assert abs(C_joint - (C_pos + 1.0)) < 1e-7


# Quantum correction of the bond when the substrate atom can recoil
def harmonic_heat(e):
    z = e / (2 * kT)
    return (z / np.sinh(z))**2


ratio = mass_Pb / mass_W
site = site_meV * 1e-3
matrix = np.array([[quantum**2, -quantum**2 * np.sqrt(ratio)],
                   [-quantum**2 * np.sqrt(ratio),
                    quantum**2 * ratio + site**2]])
modes = np.sqrt(np.linalg.eigvalsh(matrix))
recoil = harmonic_heat(modes).sum() - harmonic_heat(site) - 1.0
assert abs(recoil - wigner * (1 + ratio)) < 3e-4

# Two lateral modes with stiffness proportional to exp(-q)
lateral_slope = limit_at_zero(
    lambda s: (heat_position(s, weight=np.exp) - heat_position(s)) / s, small)
assert abs(lateral_slope - 2.0) < 2e-3
lateral = heat_position(t, weight=np.exp) - C_pos

# Escape: one-way flux over the bound configuration integral
flux = np.sqrt(const.k * temp / (2 * np.pi * M)) * np.exp(-1 / t)
rate = flux / (Z / (a_nm * 1e9))
rate_simple = w0 / (2 * np.pi) * np.exp(-1 / t)
assert abs(rate / rate_simple - 1) < 0.03


# Equilibrium weight of the flat region, tested where it is visible
def escaped_weight(length, s):
    return length * np.exp(-1 / s) / np.sqrt(np.pi * s)


hot = 0.06
wall_change = heat_position(hot, 100.0) - heat_position(hot, 10.0)
wall_formula = escaped_weight(90.0, hot) / hot**2
assert abs(wall_change / wall_formula - 1) < 0.15
box_weight = escaped_weight(a_nm * box_mm * 1e6, t)

print("LOW-TEMPERATURE COEFFICIENTS OF C/k (dimensionless)")
print(f"cubic part: theory {cubic:.4f}, quadrature {cubic_num:.4f}")
print(f"quartic part: theory {quartic:.4f}, quadrature {quartic_num:.4f}")
print(f"full Morse, first order, quadrature: {full_num:.5f}")
print(f"full Morse, second order, quadrature: {second_num:.4f}")
print("EXAMPLE INPUTS (rough round values, Pb adatom on W)")
print(f"well depth D = {D_eV:.1f} eV, range a = {a_nm:.1f} 1/nm")
print(f"temperature = {temp:.0f} K, adatom mass = {mass_Pb:.1f} u")
print(f"substrate atom mass = {mass_W:.2f} u, site quantum = {site_meV:.0f} meV")
print("EXAMPLE RESULTS")
print(f"kT = {kT*1e3:.2f} meV")
print(f"oscillator quantum hbar w0 = {quantum*1e3:.2f} meV")
print(f"t = kT/D = {t:.5f}")
print(f"cubic contribution to C/k = {cubic*t:+.5f}")
print(f"quartic contribution to C/k = {quartic*t:+.5f}")
print(f"C/k to first order = {1+t:.5f}")
print(f"C/k to second order = {1+t+3.75*t*t:.5f}")
print(f"C/k, full bound classical integral = {C_orb:.5f}")
print(f"C to first order = {(1+t)*k_eV*1e6:.3f} microeV/K")
print(f"mean outward shift, full = {mean_q/a_nm*1e3:.3f} pm")
print(f"mean outward shift, 3t/(4a) = {0.75*t/a_nm*1e3:.3f} pm")
print("TEMPERATURE TABLE: T (K), t, first-order C/k, full C/k")
for temperature in (300.0, 600.0, 900.0):
    s = k_eV * temperature / D_eV
    print(f"{temperature:.0f}  {s:.5f}  {1+s:.5f}  {heat_orbits(s):.5f}")
print("NEGLECTED EFFECTS AT THE EXAMPLE TEMPERATURE (change of C/k)")
print(f"orders beyond the first = {C_orb-1-t:+.5f}")
print(f"quantum, rigid substrate, diagonalization = {C_quantum-C_orb:+.5f}")
print(f"quantum, rigid substrate, -(hbar w0/kT)^2/12 = {wigner:+.5f}")
print(f"quantum, recoiling substrate atom = {recoil:+.5f}")
print(f"coupling to two softening lateral modes = {lateral:+.5f}")
print(f"lateral coupling, low-T coefficient of t = {lateral_slope:.4f}")
print(f"classical escape rate = {rate:.2e} 1/s")
print(f"mean bound time = {1/rate/3600:.2f} h")
print(f"escaped weight in a {box_mm:.0f} mm line = {box_weight:.1e}")
print(f"its equilibrium effect on C/k = {box_weight/t**2:.1e}")
print("done: every assertion held")
```

Output:

```
LOW-TEMPERATURE COEFFICIENTS OF C/k (dimensionless)
cubic part: theory 1.8750, quadrature 1.8749
quartic part: theory -0.8750, quadrature -0.8750
full Morse, first order, quadrature: 1.00000
full Morse, second order, quadrature: 3.7498
EXAMPLE INPUTS (rough round values, Pb adatom on W)
well depth D = 2.0 eV, range a = 12.0 1/nm
temperature = 600 K, adatom mass = 207.2 u
substrate atom mass = 183.84 u, site quantum = 20 meV
EXAMPLE RESULTS
kT = 51.70 meV
oscillator quantum hbar w0 = 10.78 meV
t = kT/D = 0.02585
cubic contribution to C/k = +0.04847
quartic contribution to C/k = -0.02262
C/k to first order = 1.02585
C/k to second order = 1.02836
C/k, full bound classical integral = 1.02874
C to first order = 88.401 microeV/K
mean outward shift, full = 1.687 pm
mean outward shift, 3t/(4a) = 1.616 pm
TEMPERATURE TABLE: T (K), t, first-order C/k, full C/k
300  0.01293  1.01293  1.01360
600  0.02585  1.02585  1.02874
900  0.03878  1.03878  1.04584
NEGLECTED EFFECTS AT THE EXAMPLE TEMPERATURE (change of C/k)
orders beyond the first = +0.00289
quantum, rigid substrate, diagonalization = -0.00361
quantum, rigid substrate, -(hbar w0/kT)^2/12 = -0.00362
quantum, recoiling substrate atom = -0.00761
coupling to two softening lateral modes = +0.06159
lateral coupling, low-T coefficient of t = 2.0000
classical escape rate = 4.08e-05 1/s
mean bound time = 6.80 h
escaped weight in a 1 mm line = 6.7e-10
its equilibrium effect on C/k = 1.0e-06
done: every assertion held
```
